Dear Anna,

A Hartree–Fock or Kohn–Sham operator is built from the very orbitals it determines. Bloch's theorem needs an operator that commutes with the lattice translations, so for a self-consistent operator this property must be derived. I do that here in six steps, follow the long-range Coulomb terms to their limit, and end with numbers for a model memory oxide.

PREMISES AND CONVENTIONS

The nuclei are fixed on a perfect lattice. R denotes a lattice vector, Ω the volume of the primitive cell, and G a reciprocal vector, defined by exp(iG·R) = 1 for every R. Nucleus s in the cell has charge Z_s e and position τ_s, with e > 0.

The crystal is a block of N = M × M × M cells with periodic boundary conditions. All functions repeat after M steps along each primitive vector, and integrals without stated limits run over the block, whose volume is NΩ. The wavevectors q that fit the block include all the G.

A translation acts on a function as

(T_R f)(r) = f(r + R).

Shifting the integration variable leaves scalar products unchanged, so T_R is unitary. A Bloch function of wavevector k obeys T_R φ = exp(ik·R) φ. Wavevectors that differ by a G give the same phases and count as one k.

The shells are closed: each occupied spatial orbital φ_nk holds two electrons. The orbitals are orthonormal over the block. The density matrix and the density are

γ(r, r′) = 2 Σ_occ φ_nk(r) φ*_nk(r′),  n(r) = γ(r, r).

I keep the Coulomb interaction finite in range at first:

w(r) = e² exp(−κ|r|) / (4πε₀|r|),  κ > 0,

and let κ go to zero at the end. Its Fourier transform over all space is

w̃(q) = (e²/ε₀)(1/q) ∫₀^∞ exp(−κr) sin(qr) dr = e² / [ε₀(q² + κ²)].

In the periodic block, two charges interact through the sum of w over all block images, which converges because κ > 0:

W(r) = (1/NΩ) Σ_q w̃(q) exp(iq·r).

The Hartree–Fock operator is F = p²/2m + V_ion + V_H − K, with

V_ion(r) = −Σ_R Σ_s Z_s W(r − τ_s − R),
V_H(r) = ∫ W(r − r′) n(r′) d³r′,
(K f)(r) = ½ ∫ W(r − r′) γ(r, r′) f(r′) d³r′.

The factor ½ is there because exchange couples equal spins and γ counts both. The Kohn–Sham operator has a local potential v_xc[n] in place of −K. I take both operators to be self-adjoint, with discrete levels of finite degeneracy that are bounded below, as long as the block is finite.

STEP 1. BLOCH ORBITALS GIVE AN INVARIANT DENSITY MATRIX

Shift both arguments of one term of γ by the same R:

φ_nk(r + R) φ*_nk(r′ + R) = exp(ik·R) exp(−ik·R) φ_nk(r) φ*_nk(r′).

The phases cancel, term by term. Therefore

γ(r + R, r′ + R) = γ(r, r′),  n(r + R) = n(r).

The orbitals themselves are not periodic unless k = 0; the product is invariant under the joint shift.

The same property can be stated for operators. Let A have the kernel A(r, r′). Then

(T_R A T_R⁻¹ f)(r) = ∫ A(r + R, r″) f(r″ − R) d³r″ = ∫ A(r + R, r′ + R) f(r′) d³r′,

where r″ = r′ + R. So A commutes with T_R exactly when its kernel is unchanged by the joint shift, and Step 1 says that γ commutes with every T_R.

The premise about the orbitals matters. Suppose the one occupied orbital were (φ_k + φ_k′)/√2 with k ≠ k′. Its density matrix would contain φ_k(r) φ*_k′(r′), which gains the factor exp[i(k − k′)·R] under the joint shift, and this factor differs from 1 for some R. If (φ_k − φ_k′)/√2 is occupied as well, the cross terms cancel in the sum and γ is invariant again. What counts is the occupied space as a whole, not the choice of orbitals within it.

STEP 2. EVERY TERM OF THE OPERATOR COMMUTES WITH T_R

In this step I use the invariance of γ and nothing else about the orbitals.

Kinetic energy. Differentiating and then shifting gives the same function as shifting and then differentiating, so p²/2m commutes with T_R.

Nuclei. In V_ion(r + R₀) the shift R₀ can be absorbed by relabelling the sum over R, which runs over all lattice vectors of the block. Hence V_ion(r + R₀) = V_ion(r).

Hartree term. Put r′ = r″ + R:

V_H(r + R) = ∫ W(r + R − r′) n(r′) d³r′ = ∫ W(r − r″) n(r″ + R) d³r″ = V_H(r).

The last equality uses the periodicity of n. Multiplication by a periodic function commutes with T_R.

Exchange–correlation potential. The premise is that the energy functional has no preferred origin: E_xc[T_R n] = E_xc[n]. The potential is defined by the first-order change of E_xc under n → n + λη, for every trial function η:

dE_xc/dλ at λ = 0 equals ∫ v_xc[n](r) η(r) d³r.

Apply this to the shifted density T_R n with the shifted trial function T_R η. The energies agree for each λ, so the derivatives agree:

∫ v_xc[T_R n](r) η(r + R) d³r = ∫ v_xc[n](r) η(r) d³r = ∫ v_xc[n](r + R) η(r + R) d³r.

Since η is arbitrary, v_xc[T_R n](r) = v_xc[n](r + R). For a periodic density T_R n = n, and the potential is periodic.

Fock exchange. K is nonlocal, so asking for a periodic potential would be the wrong question. Its kernel is ½ W(r − r′) γ(r, r′). Under the joint shift the difference r − r′ does not change, and γ does not change by Step 1. The kernel is invariant, and K commutes with T_R.

Adding the terms gives the central statement:

F[γ] T_R = T_R F[γ] for every R, whenever γ is invariant.

The Kohn–Sham operator obeys the same relation.

STEP 3. THE FOCK MATRIX IS DIAGONAL IN k

Let χ and χ′ be Bloch functions with wavevectors k and k′. They need not be eigenfunctions of anything but the translations. Because T_R is unitary and commutes with F,

⟨χ|F|χ′⟩ = ⟨T_R χ|T_R F χ′⟩ = ⟨T_R χ|F T_R χ′⟩ = exp[i(k′ − k)·R] ⟨χ|F|χ′⟩.

If k′ − k is not a reciprocal vector, some R makes the phase differ from 1, and the matrix element must vanish. With p basis functions per cell, the matrix of dimension Np therefore splits into N blocks of dimension p, one for each k.

"Diagonal in k" means this block form. Within a block, F still mixes functions of equal k. In a complete basis, diagonalising each block yields eigenfunctions of F that are Bloch functions, which is Bloch's theorem for the self-consistent operator.

The blocks are not independent problems. The sum in γ runs over all occupied k, so the exchange operator in one block depends on the orbitals of the others.

STEP 4. THE ITERATION STAYS PERIODIC

A self-consistent calculation starts from some γ₀, builds F[γ₀], fills its lowest levels to obtain γ₁, and repeats. Let γ_j be invariant. By Step 2, F[γ_j] commutes with every T_R.

Assume first that a gap separates the highest filled level from the lowest empty one. Then γ_{j+1} = 2P, where P projects onto all eigenfunctions below the gap. If F f = E f, then F T_R f = T_R F f = E T_R f, so a translation turns an eigenfunction into one of the same energy. Both T_R and its inverse thus map the filled space into itself, P commutes with T_R, and γ_{j+1} is invariant.

If the filling ends inside a degenerate level, P is not determined by the energies. In that case choose the Bloch eigenfunctions of Step 3 and assign occupations to them. Step 1 holds for each orbital separately, whatever its occupation, so γ_{j+1} is again invariant.

Mixing old and new density matrices changes nothing, because (1 − η)γ_j + ηγ_{j+1} is a linear combination of invariant kernels. An invariant start with the electron number of the crystal exists: by Step 1, doubly occupied plane waves give one, as many of them as there are electron pairs in the block.

By induction every iterate is invariant. If the sequence converges, the equality T_R γ_j = γ_j T_R passes to the limit, and the self-consistent γ has the period of the lattice.

This proves that the periodic density matrices form a closed set under the iteration. It does not prove that every self-consistent solution belongs to that set, nor that a periodic solution has the lowest energy.

STEP 5. THE G = 0 TERMS OF ELECTRONS AND NUCLEI CANCEL

Now the long range of the Coulomb force. A periodic density contains reciprocal vectors alone:

n(r) = Σ_G n_G exp(iG·r),  n_G = (1/Ω) ∫_cell n(r) exp(−iG·r) d³r.

Inserting this and the series for W into V_H, the integral over the block keeps q = G:

V_H(r) = Σ_G w̃(G) n_G exp(iG·r).

For the nuclei, the sum over R of exp(−iq·R) equals N if q is a reciprocal vector and zero otherwise. Hence

V_ion(r) = −(1/Ω) Σ_G w̃(G) Σ_s Z_s exp(−iG·τ_s) exp(iG·r).

The coefficient of exp(iG·r) in U = V_H + V_ion is

U_G = w̃(G) [n_G − (1/Ω) Σ_s Z_s exp(−iG·τ_s)].

At G = 0 the integral n₀Ω is the number of electrons per cell, N_el. So

U₀ = e² (N_el − Σ_s Z_s) / (ε₀κ²Ω).

Each of the two parts grows as 1/κ² when κ → 0. For a neutral cell N_el = Σ_s Z_s, and their sum is zero for every κ > 0, hence also in the limit. For G ≠ 0 the limit exists term by term, with w̃(G) → e²/(ε₀G²).

Two consequences follow. First, this limit fixes the cell average of U at zero; adding a constant to U would shift all eigenvalues equally and leave the orbitals as they are. Second, if the starting density matrix holds N·N_el electrons, as the start in Step 4 does, the cancellation survives the iteration: filling and mixing keep this number, and a periodic density distributes the electrons equally over the cells.

STEP 6. EXCHANGE HAS A q = 0 TERM OF ITS OWN

The nuclei do not enter K, so neutrality cannot remove a divergence there. Take the expectation value of K in a normalised Bloch orbital φ_nk and insert the series for W:

⟨nk|K|nk⟩ = (1/NΩ) Σ_q w̃(q) S(q),
S(q) = Σ_occ |∫ φ*_mk′(r) exp(−iq·r) φ_nk(r) d³r|².

The sum in S runs over the occupied orbitals mk′. They are orthonormal and exp(−iq·r) φ_nk has norm 1, so Bessel's inequality gives 0 ≤ S(q) ≤ 1. At q = 0, orthonormality gives S = 1 if φ_nk is occupied and S = 0 if it is empty.

For an occupied orbital the single term q = 0 is therefore

x₀ = e² / (ε₀κ²NΩ).

In a fixed block it diverges as κ → 0. In a fixed range 1/κ it vanishes as N → ∞. The order of limits must be stated, and for the infinite crystal I take N → ∞ first.

The sum over q then becomes an integral with weight NΩ/(2π)³, S being assumed to tend to an integrable function of q. A sphere |q| < Q contributes at most

(e²/2π²ε₀) ∫₀^Q q² dq/(q² + κ²) = (e²/2π²ε₀) [Q − κ arctan(Q/κ)],

which tends to

X(Q) = e²Q / (2π²ε₀) as κ → 0.

The volume element q² dq has removed the singularity.

The region outside the sphere is finite too. There w̃(q) ≤ e²/(ε₀Q²), and completeness of the plane waves gives

(1/NΩ) Σ_q S(q) = Σ_occ ∫ |φ_nk|² |φ_mk′|² d³r = ½ ∫ |φ_nk|² n d³r ≤ ½ n_max

for a density that nowhere exceeds n_max. The outer part is thus at most e²n_max/(2ε₀Q²). Both bounds hold for every κ, and the integrand can only grow as κ falls, so the exchange term has a finite limit.

THE NUMBERS: A MODEL ROCKSALT MEMORY OXIDE IN HARTREE–FOCK

Consider the interior of an oxide tunnel barrier in a memory stack, modelled as a perfect crystal. The model assumes the rocksalt arrangement with a cube edge a = 4.2 Å, nuclear charges 12 on the cation site and 8 on the anion site, and a first density with 10 electrons on each cation and 10 on each anion. Each ion's electrons are assumed to form a Gaussian cloud, of standard deviation 0.3 Å per axis on the cation and 0.5 Å on the anion. The results belong to this model.

The cell is neutral, with 20.0 electrons against the same number of nuclear charges. The primitive cell is a quarter of the cube, so Ω = a³/4 = 18.5 Å³.

Choose an assumed interaction range 1/κ = 100 nm. The G = 0 terms of Step 5 are

Hartree: +1.95 × 10⁸ eV
Nuclei: −1.95 × 10⁸ eV
Sum: 0

If the electron number per cell were wrong by an assumed 0.001, the sum would be 9770 eV, and it would grow without limit as κ → 0.

Now a term that remains. Put the origin on a cation and an anion at (a/2)(1, 1, 1). The reciprocal vectors are (2π/a)(h, k, l) with h, k, l all even or all odd, so the shortest nonzero ones include (2π/a)(1, 1, 1), of length G = 2π√3/a = 2.59 Å⁻¹. The anion phase is exp(−3πi) = −1. A Gaussian cloud of standard deviation σ has the transform exp(−G²σ²/2), and Step 5 gives

U_G = w̃(G)/Ω × {10 exp(−G²σ_c²/2) − 10 exp(−G²σ_a²/2) − (12 − 8)} = −1.35 eV.

The terms with G and −G add up to 2U_G cos(G·r). Since U_G is negative, this wave lowers the electron's potential energy at the cation and raises it at the anion. It repeats from cell to cell, so it couples plane waves k and k + G and leaves different k separate.

Last, exchange. Take an assumed block with M = 8, and let Q be the radius of a sphere with the volume (2π)³/(NΩ) that belongs to one mesh point:

Q = (6π²/NΩ)^(1/3) = 0.184 Å⁻¹.

In the infinite crystal this sphere contributes at most X(Q) = 1.69 eV to ⟨nk|K|nk⟩. The single q = 0 term of the finite block, at the range 1/κ chosen above, is x₀ = 1.91 × 10⁴ eV, more than a thousand times that bound. Neutrality has removed the Hartree and nuclear divergence, while the exchange term is finite because the crystal is made infinite before the interaction is made long-ranged.

Jonas